**Anti-Bragg intensity for geometric layer occupancies**

The program tests the sharp truncation-rod ratio $S(\phi)=(1-\beta)^2/(1+\beta^2-2\beta\cos\phi)$, where $\beta^n$ is the occupancy of added layer $n$ and $\phi$ is the normal momentum transfer times the layer spacing. It asserts that weakly damped explicit layer sums agree with this formula at several phases and roughness parameters, and that the ratio for $\beta=1/2$ is smallest at $\phi=\pi$. The explicit sum there gives 0.11113 against the formula's 0.11111; the small difference comes from the finite damping. Sums over solid columns confirm that height changes a column's phase but not its modulus, within the damping error. Fourier transforms of random terraces give a sharp ratio of 0.1115 and an accepted diffuse part of 0.0286, against predictions of 0.1111 and 0.0283. For the specular rod of TiN(001) at 10 keV, the output places the anti-Bragg point at an incidence angle of 8.41 degrees. Of the neglected effects sized there, diffuse scattering from the roughness is the largest: left unsubtracted, it raises the apparent ratio by 25.4 % for the assumed correlation length and detector width. Compton and thermal diffuse scattering from the bulk are not included; for a thick crystal and a detector wide open along one lateral axis they can be larger.

## Check in Python

```python
"""Truncation-rod intensity of a rough crystal with layer occupancies beta**n.

Result under test: the sharp-rod intensity relative to a flat crystal is
    S(phi) = (1-beta)^2 / (1 + beta^2 - 2 beta cos(phi)),
which equals 1/9 for beta = 1/2 at the anti-Bragg point phi = pi.
phi  : momentum transfer normal to the surface times layer spacing
beta : occupancy ratio of successive layers above the last full layer
Heights h of solid columns count layers above the last full layer.
Lengths are in nm and momentum transfers in 1/nm.
"""
import numpy as np
from scipy import constants

beta = 0.5


def rod_ratio(phi, b):
    return (1 - b)**2 / (1 + b*b - 2*b*np.cos(phi))


# Explicit sums over layers; weak damping defines the semi-infinite bulk.
damping = 1e-4
depth = np.arange(200000)
added = np.arange(1, 400)


def bulk_sum(phi):
    return np.sum(np.exp(-(damping + 1j*phi)*depth))


def added_sum(phi, b):
    return np.sum(b**added * np.exp(1j*phi*added))


for phase in (0.6, 1.5, 2.4, np.pi, 4.0):
    flat = bulk_sum(phase)
    assert abs(abs(flat)**2 * 4*np.sin(phase/2)**2 - 1) < 1e-3
    for b in (0.2, 0.5, 0.8):
        direct = abs(flat + added_sum(phase, b))**2 / abs(flat)**2
        # The tolerance covers the finite damping of the bulk sum.
        assert abs(direct - rod_ratio(phase, b)) < 1e-3

bulk_amp = bulk_sum(np.pi).real
added_amp = added_sum(np.pi, beta).real
flat_intensity = bulk_amp**2
rough_intensity = (bulk_amp + added_amp)**2
direct_ratio = rough_intensity / flat_intensity
assert abs(direct_ratio - 1/9) < 1e-4

# The minimum is located with explicit sums, not with the formula.
phase_grid = np.linspace(0.5, 2*np.pi - 0.5, 41)
grid_ratio = [abs(1 + added_sum(p, beta)/bulk_sum(p))**2
              for p in phase_grid]
phase_min = phase_grid[int(np.argmin(grid_ratio))]
assert abs(phase_min - np.pi) < 1e-10

# Solid columns: equal moduli, and their average gives the rough amplitude.
heights = np.arange(80)
height_prob = (1 - beta)*beta**heights
for phase in (1.5, np.pi):
    flat = bulk_sum(phase)
    column_amp = np.array([
        flat + np.sum(np.exp(1j*phase*np.arange(1, h + 1)))
        for h in heights])
    # Damping acts only on the bulk part, hence the small mismatch.
    assert np.max(abs(abs(column_amp)**2/abs(flat)**2 - 1)) < 1e-3
    averaged = np.sum(height_prob*column_amp)
    assert abs(averaged - flat - added_sum(phase, beta)) < 1e-10

mean_height = np.sum(height_prob*heights)
rms_layers = np.sqrt(np.sum(height_prob*(heights - mean_height)**2))
assert abs(rms_layers - np.sqrt(beta)/(1 - beta)) < 1e-10

# TiN(001) specular rod: rough lattice parameter, chosen photon energy.
lattice = 0.424
photon_kev = 10.0
spacing = lattice/2
wavelength = (constants.h*constants.c
              / (photon_kev*1e3*constants.e))*1e9
q_anti = np.pi/spacing
sin_angle = q_anti*wavelength/(4*np.pi)
angle_deg = np.degrees(np.arcsin(sin_angle))
sigma = rms_layers*spacing
gaussian_ratio = np.exp(-(q_anti*sigma)**2)

# Plane structure factors from atomic positions in the cubic cell.
ti_sites = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
n_sites = np.array([[.5, 0, 0], [0, .5, 0], [0, 0, .5], [.5, .5, .5]])


def plane_factor(height, rod):
    total = 0j
    for sites, electrons in ((ti_sites, 22), (n_sites, 7)):
        chosen = sites[sites[:, 2] == height]
        total += electrons*np.sum(
            np.exp(2j*np.pi*(chosen[:, :2] @ np.array(rod))))
    return total


specular_step = (plane_factor(.5, (0, 0))/plane_factor(0, (0, 0))).real
side_step = (plane_factor(.5, (1, 1))/plane_factor(0, (1, 1))).real
assert abs(specular_step - 1) < 1e-12
assert abs(side_step + 1) < 1e-12

# Refraction, absorption and multiple scattering: recursion over sheets.
# Forward scattering strength is used, an upper estimate for reflection.
attenuation_nm = 20e3
radius_nm = constants.physical_constants[
    'classical electron radius'][0]*1e9
electron_area_density = plane_factor(0, (0, 0)).real/lattice**2
strength = radius_nm*electron_area_density*wavelength/sin_angle
loss = spacing/(2*attenuation_nm*sin_angle)
sheet = strength - 1j*loss
round_trip = np.exp(1j*q_anti*spacing)


def add_sheet(reflection_below, occupancy):
    c = sheet*occupancy
    r = -1j*c/(1 + 1j*c)
    t = 1/(1 + 1j*c)
    wave = round_trip*reflection_below
    return r + t*t*wave/(1 - r*wave)


reflection = 0j
for _ in range(200000):
    reflection = add_sheet(reflection, 1.0)
flat_reflectivity = abs(reflection)**2
for n in range(60, 0, -1):
    pass_layer = 61 - n
    reflection = add_sheet(reflection, beta**pass_layer)
rough_reflectivity = abs(reflection)**2
dynamic_ratio = rough_reflectivity/flat_reflectivity
assert abs(flat_reflectivity/(strength**2/4) - 1) < 0.01
assert abs(9*dynamic_ratio - 1) < 0.01

# Assumed expansion and assumed extra vibration of the added layers.
expansion = 0.02
expanded = np.sum(beta**added*np.exp(1j*np.pi*added*(1 + expansion)))
expanded_ratio = abs(bulk_amp + expanded)**2/flat_intensity
extra_rms = 0.005
vibration_factor = np.exp(-(q_anti*extra_rms)**2/2)
vibration_ratio = (bulk_amp + vibration_factor*added_amp)**2/flat_intensity

# Roughness diffuse intensity accepted by a detector open along one lateral
# axis. Compton and thermal diffuse scattering from the bulk are left out.
correlation_nm = 5.0
half_width = 0.01
accepted_fraction = 2/np.pi*np.arctan(half_width*correlation_nm)
diffuse_total = 1 - rod_ratio(np.pi, beta)
accepted_diffuse = diffuse_total*accepted_fraction
apparent_ratio = rod_ratio(np.pi, beta) + accepted_diffuse

# Random terraces: heights are redrawn at random steps along a line.
rng = np.random.default_rng(12345)
site_count = 2**20
site_nm = lattice/np.sqrt(2)
redraw_prob = 1 - np.exp(-site_nm/correlation_nm)
q_side = 2*np.pi*np.fft.fftfreq(site_count, site_nm)
window = (abs(q_side) <= half_width) & (q_side != 0)
sharp_runs, diffuse_runs = [], []
for _ in range(16):
    redraw = rng.random(site_count) < redraw_prob
    redraw[0] = True
    terrace = np.cumsum(redraw) - 1
    terrace_height = rng.geometric(1 - beta, terrace[-1] + 1) - 1
    column_phase = 1.0 - 2.0*(terrace_height[terrace] % 2)
    power = abs(np.fft.fft(column_phase)/site_count)**2
    sharp_runs.append(power[0])
    diffuse_runs.append(np.sum(power[window]))
sharp_sim = np.mean(sharp_runs)
diffuse_sim = np.mean(diffuse_runs)
# Tolerances are several statistical standard errors.
assert abs(sharp_sim - 1/9) < 0.006
assert abs(diffuse_sim - accepted_diffuse) < 0.002

print("MODEL")
print(f"roughness parameter beta = {beta:.2f}")
for n in range(1, 5):
    print(f"occupancy of added layer {n} = {beta**n:.4f}")
print(f"bulk amplitude (one layer = 1) = {bulk_amp:.4f}")
print(f"added-layer amplitude = {added_amp:.4f}")
print(f"total amplitude = {bulk_amp + added_amp:.4f}")
print(f"flat intensity (one layer = 1) = {flat_intensity:.4f}")
print(f"rough intensity (one layer = 1) = {rough_intensity:.5f}")
print(f"intensity ratio, explicit sum = {direct_ratio:.5f}")
print(f"intensity ratio, formula = {rod_ratio(np.pi, beta):.5f}")
print(f"ratio at phase pi/2, formula = {rod_ratio(np.pi/2, beta):.4f}")
print(f"phase of minimum / pi = {phase_min/np.pi:.4f}")
print(f"diffuse fraction at anti-Bragg = {diffuse_total:.5f}")
print("TiN(001), SPECULAR ROD")
print(f"lattice parameter (rough input) = {lattice:.3f} nm")
print(f"layer spacing = {spacing:.3f} nm")
print(f"photon energy = {photon_kev:.1f} keV")
print(f"wavelength = {wavelength:.4f} nm")
print(f"anti-Bragg momentum transfer = {q_anti:.2f} 1/nm")
print(f"incidence angle from surface = {angle_deg:.2f} degrees")
print(f"mean added height = {mean_height:.3f} layers")
print(f"rms roughness = {rms_layers:.3f} layers")
print(f"rms roughness = {sigma:.3f} nm")
print(f"Gaussian profile ratio, same rms = {gaussian_ratio:.2e}")
print(f"next-plane factor, specular rod = {specular_step:.1f}")
print(f"next-plane factor, (1,1) rod = {side_step:.1f}")
print("NEGLECTED EFFECTS")
print(f"attenuation length (rough input) = {attenuation_nm/1e3:.0f} um")
print(f"reflection amplitude of one layer = {strength:.2e}")
print(f"flat reflectivity, upper estimate = {flat_reflectivity:.2e}")
print(f"ratio with absorption and multiple scattering = {dynamic_ratio:.6f}")
print(f"relative change from 1/9 = {100*(9*dynamic_ratio-1):.4f} %")
print(f"assumed expansion = {100*expansion:.1f} %")
print(f"ratio with expansion = {expanded_ratio:.5f}")
print(f"relative change from 1/9 = {100*(9*expanded_ratio-1):.2f} %")
print(f"assumed extra rms vibration = {extra_rms:.3f} nm")
print(f"ratio with extra vibration = {vibration_ratio:.5f}")
print(f"relative change from 1/9 = {100*(9*vibration_ratio-1):.2f} %")
print(f"assumed correlation length = {correlation_nm:.1f} nm")
print(f"detector half-width = {half_width:.3f} 1/nm")
print(f"accepted part of diffuse = {100*accepted_fraction:.2f} %")
print(f"accepted diffuse / flat rod = {accepted_diffuse:.4f}")
print(f"apparent ratio with roughness diffuse = {apparent_ratio:.4f}")
print(f"relative change from 1/9 = {100*(9*apparent_ratio-1):.1f} %")
print(f"simulated sharp ratio = {sharp_sim:.4f}")
print(f"simulated accepted diffuse = {diffuse_sim:.4f}")
print("success")
```

It prints:

```
MODEL
roughness parameter beta = 0.50
occupancy of added layer 1 = 0.5000
occupancy of added layer 2 = 0.2500
occupancy of added layer 3 = 0.1250
occupancy of added layer 4 = 0.0625
bulk amplitude (one layer = 1) = 0.5000
added-layer amplitude = -0.3333
total amplitude = 0.1667
flat intensity (one layer = 1) = 0.2500
rough intensity (one layer = 1) = 0.02779
intensity ratio, explicit sum = 0.11113
intensity ratio, formula = 0.11111
ratio at phase pi/2, formula = 0.2000
phase of minimum / pi = 1.0000
diffuse fraction at anti-Bragg = 0.88889
TiN(001), SPECULAR ROD
lattice parameter (rough input) = 0.424 nm
layer spacing = 0.212 nm
photon energy = 10.0 keV
wavelength = 0.1240 nm
anti-Bragg momentum transfer = 14.82 1/nm
incidence angle from surface = 8.41 degrees
mean added height = 1.000 layers
rms roughness = 1.414 layers
rms roughness = 0.300 nm
Gaussian profile ratio, same rms = 2.68e-09
next-plane factor, specular rod = 1.0
next-plane factor, (1,1) rod = -1.0
NEGLECTED EFFECTS
attenuation length (rough input) = 20 um
reflection amplitude of one layer = 7.71e-04
flat reflectivity, upper estimate = 1.49e-07
ratio with absorption and multiple scattering = 0.111092
relative change from 1/9 = -0.0175 %
assumed expansion = 2.0 %
ratio with expansion = 0.11211
relative change from 1/9 = 0.90 %
assumed extra rms vibration = 0.005 nm
ratio with extra vibration = 0.11236
relative change from 1/9 = 1.12 %
assumed correlation length = 5.0 nm
detector half-width = 0.010 1/nm
accepted part of diffuse = 3.18 %
accepted diffuse / flat rod = 0.0283
apparent ratio with roughness diffuse = 0.1394
relative change from 1/9 = 25.4 %
simulated sharp ratio = 0.1115
simulated accepted diffuse = 0.0286
success
```
